# Plug flow minimizes unreacted precursor at fixed mean residence time

## Result and assumptions

A dilute precursor flows through a reactor and decomposes in the gas with a first-order rate constant $k>0$. Its molecules leave the reactor after different times $t$, distributed with density $E(t)$ and finite mean $\tau$. The fraction $U$ that leaves unreacted satisfies

$$U=\int_0^\infty E(t)\,e^{-kt}\,dt\;\ge\;e^{-k\tau}. \tag{1}$$

Equality holds if and only if every molecule stays for the same time $\tau$, which is plug flow. At given $k$ and $\tau$, any spread of residence times therefore leaves more precursor unreacted.

The assumptions are these. The flow is steady, and $k$ has one value throughout the reactor, so the gas is isothermal. The precursor is so dilute that its decomposition changes neither the gas volume nor the flow. It is lost by gas-phase decomposition alone, not at the walls. The inlet and outlet are closed: a molecule crosses each of them once and does not diffuse back. The density $E(t)$ refers to precursor molecules with decomposition switched off, and it may contain sharp spikes, as it does for plug flow.

## From molecular survival to the unreacted fraction

Let $P(t)$ be the probability that a molecule is still intact after a time $t$ in the reactor. First-order decomposition means that an intact molecule decomposes during $dt$ with probability $k\,dt$, whatever its neighbours do. Hence

$$\frac{dP}{dt}=-kP,\qquad P(0)=1,\qquad P(t)=e^{-kt}. \tag{2}$$

Because $k$ is uniform, $P$ depends on the time spent and not on the path taken. Because the precursor is dilute, decomposition does not alter the paths. We may therefore assign each entering molecule the residence time it would have without reaction, and then ask whether it survives that long. A fraction $E(t)\,dt$ has residence times between $t$ and $t+dt$, and of these a fraction $e^{-kt}$ survives. Adding the contributions gives the integral in (1).

Mixing between fluid elements affects $U$ through $E(t)$ and in no other way. This would fail for a second-order reaction, where the survival of a molecule depends on the concentration around it.

## The mean residence time

The mean can be found from the reactor volume $V$ and the volume flow $Q$, both taken at reactor temperature and pressure. Switch off decomposition and feed precursor at concentration $c_0$ until the concentration is $c_0$ everywhere. At $t=0$, replace the feed by precursor that is identical but unmarked. The reactor then holds an amount $c_0V$ of marked precursor.

Precursor leaves at the total rate $c_0Q$. A molecule leaving at time $t$ is marked if it entered before $t=0$, that is, if its residence time exceeds $t$. The fraction of such molecules is $1-F(t)$, where $F(t)=\int_0^tE(t')\,dt'$. All marked precursor eventually leaves, so

$$c_0V=c_0Q\int_0^\infty[1-F(t)]\,dt. \tag{3}$$

Integrate by parts up to a finite time $T$, using $dF/dt=E$:

$$\int_0^T[1-F]\,dt=T[1-F(T)]+\int_0^T tE(t)\,dt. \tag{4}$$

The boundary term obeys $T[1-F(T)]=T\int_T^\infty E\,dt\le\int_T^\infty tE\,dt$. The right-hand side vanishes as $T\to\infty$ because the mean is finite. Equations (3) and (4) then give

$$\tau=\int_0^\infty tE(t)\,dt=\frac VQ. \tag{5}$$

Comparing reactors at fixed $\tau$ thus means comparing them at fixed $V/Q$. Here $V$ counts only the volume that exchanges gas with the flow, however slowly. A fully stagnant region is never filled or flushed and must be left out of $V$.

## Proof of the inequality

Define $g(x)=e^x-1-x$. Its derivative $e^x-1$ is negative for $x<0$ and positive for $x>0$, so $g$ has a single minimum, at $x=0$, where $g(0)=0$. Therefore

$$e^x\ge1+x,\qquad\text{with equality only at }x=0. \tag{6}$$

Put $x=-k(t-\tau)$ and multiply by the positive number $e^{-k\tau}$:

$$e^{-kt}\ge e^{-k\tau}\,[1-k(t-\tau)]. \tag{7}$$

The right-hand side is the tangent to the survival curve at $t=\tau$. Multiply (7) by $E(t)\ge0$ and integrate:

$$U\ge e^{-k\tau}\left[\int_0^\infty E\,dt-k\int_0^\infty(t-\tau)E\,dt\right]=e^{-k\tau}. \tag{8}$$

The first integral is 1 by normalization, and the second is zero because $\tau$ is the mean. This is Jensen's inequality, which says that the average of a convex function is at least the function of the average, applied to $e^{-kt}$.

For equality, the difference between the two sides of (7) must average to zero. That difference is positive for every $t\ne\tau$, so no molecules may have such times. This leaves plug flow.

Physically, a molecule that leaves early by a time $s$ gains more survival probability than a molecule that leaves late by $s$ loses. The survival curve is steeper at short times, so the two changes do not cancel.

A numerical search supports the result without using the tangent. Linear programming was applied to all distributions on a grid of times from 0 to $20\tau$, with the mean fixed and $k\tau=1.8936$. The smallest unreacted fraction was 0.1505, equal to $e^{-k\tau}$, and the optimal distribution had weight 1.0000 at $t=\tau$.

## How bad can a distribution be?

Suppose that no residence time exceeds $T$. A convex curve lies below its chord, so for $0\le t\le T$

$$e^{-kt}\le1-\frac tT\left(1-e^{-kT}\right). \tag{9}$$

Averaging over $E$ replaces $t$ by $\tau$:

$$U\le1-\frac{\tau}{T}\left(1-e^{-kT}\right). \tag{10}$$

Equality is reached when a fraction $1-\tau/T$ passes straight through and the remaining $\tau/T$ stays for $T$. This is a bypass combined with a slow plug flow: the slow stream carries the flow $Q\tau/T$ for a time $T$ and so sweeps the whole volume $V$. For $T=20\tau$ and $k\tau=1.8936$, equation (10) gives 0.9500, as does the linear program when it maximizes $U$. As $T\to\infty$ the limit is 1. The mean residence time alone therefore guarantees no minimum conversion: $U$ stays below 1 but can come arbitrarily close to it.

## Small spread and slow reaction

For a narrow distribution, write $s=t-\tau$ and expand the survival factor:

$$e^{-kt}=e^{-k\tau}\left(1-ks+\tfrac12k^2s^2-\tfrac16k^3s^3+\dots\right). \tag{11}$$

The average of $s$ is zero and that of $s^2$ is the variance $\sigma^2$. If the higher terms are small after averaging,

$$U\approx e^{-k\tau}\left(1+\tfrac12k^2\sigma^2\right). \tag{12}$$

Where (12) holds, the relative penalty is set by the spread in units of the reaction time $1/k$. A thin, long tail breaks this: if a fraction $10^{-6}$ stays for $1000\tau$ and the rest for just under $\tau$, then at $k\tau=1.89$ we have $k\sigma=1.9$, yet $U$ exceeds $e^{-k\tau}$ by only 0.2 percent. A spread that is harmless for a slow reaction can matter for a fast one.

In the limit $k\to0$ at fixed $E(t)$, we have $(1-e^{-kt})/k\to t$. This ratio never exceeds $t$, whose mean is finite, so limit and average may be exchanged, and $(1-U)/k\to\tau$. To first order in $k$, all distributions with the same mean give the same conversion, $1-U\approx k\tau$. How small $k$ must be depends on the distribution: $kt$ must be small for the residence times that contribute appreciably to the mean. With a long tail, the shape can matter even when $k\tau$ is small.

## Tanks

In a stirred tank the outlet concentration $c$ equals the concentration inside. The steady balance is $Qc_0=Qc+kVc$. Dividing by $Qc_0$ and using (5),

$$U_1=\frac{1}{1+k\tau}. \tag{13}$$

For $N$ equal tanks in series with total mean time $\tau$, each has mean time $\tau/N$ and multiplies the concentration by $1/(1+k\tau/N)$:

$$U_N=\left(1+\frac{k\tau}{N}\right)^{-N}. \tag{14}$$

To see the approach to plug flow, expand the logarithm for large $N$:

$$\ln U_N=-N\ln\left(1+\frac{k\tau}{N}\right)=-k\tau+\frac{(k\tau)^2}{2N}-\dots \tag{15}$$

Exponentiating gives $U_N\approx e^{-k\tau}[1+(k\tau)^2/2N]$, provided $N$ is large compared with $(k\tau)^2/2$; at $k\tau=10$ this form is 0.28 of (14) for $N=10$ and 0.94 of it for $N=100$. This agrees with (12): the residence time in one tank of mean $\theta=\tau/N$ is exponentially distributed with variance $\theta^2$, and the variances of $N$ independent tanks add to $N\theta^2=\tau^2/N$.

## Laminar flow without diffusion

In a long tube of radius $R$ with mean speed $u$, the laminar profile is $v=2u(1-\rho^2)$, where $\rho=r/R$. Without diffusion, each molecule keeps its radius and stays for

$$t=\frac Lv=\frac{\tau}{2(1-\rho^2)},\qquad t\ge\frac\tau2, \tag{16}$$

where $L$ is the tube length. The fraction of the flow between $\rho$ and $\rho+d\rho$ is

$$\frac{2u(1-\rho^2)\,2\pi R^2\rho\,d\rho}{\pi R^2u}=4\rho(1-\rho^2)\,d\rho. \tag{17}$$

From (16), $1-\rho^2=\tau/2t$. Differentiating gives $\rho\,d\rho=\tau\,dt/4t^2$. Insert both into (17):

$$E(t)=4\cdot\frac{\tau}{2t}\cdot\frac{\tau}{4t^2}=\frac{\tau^2}{2t^3},\qquad t\ge\frac\tau2. \tag{18}$$

The mean is $\int_{\tau/2}^\infty(\tau^2/2t^2)\,dt=\tau$, as (5) requires. The second moment contains $\int dt/t$ and diverges logarithmically because of the slow gas near the wall. Estimate (12) cannot be used here, but inequality (1) still holds, since it needs a finite mean and not a finite variance.

Substituting $t=\tau y/2$ in (1) gives

$$U_{\rm lam}=2\int_1^\infty\frac{e^{-k\tau y/2}}{y^3}\,dy=2E_3\!\left(\frac{k\tau}{2}\right), \tag{19}$$

where $E_3$ is the exponential integral of order 3. For fast reaction, set $z=k\tau/2$ and $y=1+w/z$:

$$E_3(z)=\frac{e^{-z}}{z}\int_0^\infty\frac{e^{-w}}{(1+w/z)^3}\,dw\to\frac{e^{-z}}{z}\qquad(z\to\infty). \tag{20}$$

Thus $U_{\rm lam}\approx4e^{-k\tau/2}/(k\tau)$ for large $k\tau$. The approach is slow: the exact value is 0.78 of this form at $k\tau=20$ and only 0.29 of it at $k\tau=1.9$. The exponent contains $\tau/2$, the time of the fastest molecules on the axis. The ratio to the plug-flow value grows without limit as $k\tau$ increases.

## Worked example: trimethylgallium in hydrogen

Consider trimethylgallium losing its first methyl group in a hot-wall tube with $R=2$ cm and $L=20$ cm, at 900 K and 76 Torr. The feed is 2.0 standard litres per minute of hydrogen, with a precursor mole fraction of $10^{-4}$. The kinetic and transport parameters are rough typical values. With a prefactor of $3.0\times10^{15}\ \mathrm{s^{-1}}$ and an activation energy $E_a=2.6$ eV,

$$k=3.0\times10^{15}\,e^{-E_a/k_BT}\ \mathrm{s^{-1}}=8.275\ \mathrm{s^{-1}}. \tag{21}$$

The volume is $V=\pi R^2L=251.3\ \mathrm{cm^3}$. The standard flow must be converted to reactor conditions:

$$Q=\frac{2000}{60}\cdot\frac{760}{76}\cdot\frac{900}{273.15}\ \mathrm{cm^3/s}=1098.3\ \mathrm{cm^3/s}. \tag{22}$$

Hence $\tau=251.3/1098.3=0.2288$ s and $k\tau=1.894$. The digits kept below serve to compare flow patterns for these inputs; they do not express the accuracy of the inputs.

Plug flow leaves $e^{-1.894}=0.1505$ unreacted. One stirred tank leaves $1/2.894=0.3456$, four tanks 0.2122 and ten tanks 0.1766. For ten tanks, estimate (12) gives $0.1505(1+1.894^2/20)=0.1775$, close to the full result. Laminar flow without diffusion leaves 0.2358.

The penalty can also be stated as volume. At fixed $k$ and $Q$, a tank matches plug flow when $1+k\tau'=e^{k\tau}$, where $\tau'$ is its mean time. The volume ratio is

$$\frac{\tau'}{\tau}=\frac{e^{k\tau}-1}{k\tau}=2.980. \tag{23}$$

The corresponding ratio for the diffusion-free laminar tube, found numerically from (19), is 1.355.

Diffusion matters in this tube. With a diffusivity $D=25\ \mathrm{cm^2/s}$, the radial diffusion time $R^2/D=0.160$ s is shorter than $\tau$, so molecules move between fast and slow streamlines. A numerical solution with the laminar profile and both radial and axial diffusion gives $U=0.1651$, about 10 percent above the plug-flow value. With radial diffusion alone the laminar tube would leave 0.158, so axial diffusion supplies about half of this excess. Its variance is finite, $\sigma^2=0.0563\,\tau^2$, and (12) predicts 0.1657. The Reynolds number of 4.8 is consistent with laminar flow. The calculation assumes a fully developed profile from the inlet on. A flat entering profile needs roughly 3 cm to develop, and a flat profile over the whole length would give $U=0.158$.

Less regular flow was tested with 20 random networks of five mixed cells, including recirculation, at the same $k\tau$. Their unreacted fractions ranged from 0.2853 to 0.4113. All lie above the plug-flow value, and the largest exceeds that of a single stirred tank.

## When time alone does not decide

If $k$ varies along a molecule's path, (2) is replaced by $P=e^{-\Theta}$, with the exposure $\Theta=\int k\,dt$ taken along that path. The argument of (6)–(8), with $\Theta$ in place of $kt$, gives

$$U\ge e^{-\langle\Theta\rangle}, \tag{24}$$

where the brackets denote the average over molecules. The bound now contains the mean exposure, which is not fixed by $\tau$ and the mean temperature.

Consider streams that all stay for the same time $t$ but have slightly different temperatures. With $a=E_a/(k_BT^2)$, the Arrhenius law gives $k'=ak$ and $k''=(a^2-2a/T)k$, where primes denote temperature derivatives. Then

$$\frac{d^2}{dT^2}e^{-kt}=e^{-kt}\left[(k't)^2-k''t\right]=e^{-kt}\,kt\left[a^2(kt-1)+\frac{2a}{T}\right]. \tag{25}$$

This is negative for $kt<1-2/(aT)$. A small temperature spread then lowers $U$ below its value at the mean temperature. Here $aT=E_a/k_BT=\ln(3.0\times10^{15}/8.275)=33.5$, so the threshold is $kt=0.94$.

For residence time $\tau/4$, $kt=0.47$ lies below the threshold. Plug flow at 900 K leaves 0.6229, whereas two equal streams at 880 K and 920 K leave 0.5883 on average. For the full time $\tau$, $kt=1.89$ lies above it. Streams at 890 K and 910 K leave 0.2727 and 0.0648; their average, 0.169, exceeds the uniform value 0.1505. The isothermal condition is thus essential to (1).

## The model beside a real reactor

The pressure, temperature and dilution are in the range of low-pressure vapour deposition from trimethylgallium, but the example describes a decomposition tube with an unreactive wall, not a growth reactor. Growth breaks the assumption of an unreactive wall. If a molecule reacts with probability $\gamma$ when it strikes the wall, and $\gamma$ is small, the flux to the wall is $\gamma\bar v c/4$ with thermal speed $\bar v=407$ m/s. The wall-to-volume ratio is $2/R$, so the added loss rate is about $\gamma\bar v/2R$, or $0.10\ \mathrm{s^{-1}}$ for $\gamma=10^{-5}$. The computed unreacted fraction for the tube with diffusion falls from 0.165 to 0.162 at $\gamma=10^{-5}$, to 0.137 at $10^{-4}$, and to 0.002 at $\gamma=1$. The last two lie below $e^{-k\tau}$, because $k$ no longer describes the whole loss. Temperature matters too. Gas fed at 300 K through a closed inlet needs about 5.9 cm before the axis is within 10 K of the wall, and $U$ rises to about 0.23. If the gas is instead held at 300 K on the inlet plane, the values are about 6.5 cm and 0.24. These are rough sizes, since they use constant hot-gas properties and the isothermal velocity profile and ignore buoyancy and thermal diffusion of the heavy precursor (a thermal diffusion factor of 1 would raise $U$ by about 0.002). An error of 10 K in a uniform temperature moves the plug-flow value to 0.27 or 0.065 at fixed $\tau$; at a fixed standard feed $\tau$ changes as $1/T$ by (22), and the values are 0.27 and 0.067. Halving or doubling $k$ gives 0.39 or 0.02. This factor of two illustrates the sensitivity and is not a bound on pressure dependence or radical attack. In hydrogen, methyl radicals produce H atoms that attack the precursor. That loss need not be first order, and its size depends on the precursor concentration and on how fast H atoms are lost at the wall. With rough rate constants (about $6000\ \mathrm{s^{-1}}$ for turning a methyl radical into an H atom, about $25\ \mathrm{s^{-1}}$ for attack of an H atom on precursor at the feed concentration), the plug-flow value falls from 0.15 to 0.12–0.14 when every H atom reaching the wall is lost, and to somewhere between about 0.003 and 0.08 when H atoms are hardly lost. These ranges reflect the uncertain mechanism: one to three methyl radicals released per decomposition, whether attack by H releases a further radical, radical recombination, and consumption of H atoms by the decomposition products. A wall that spares H atoms thus makes the single-$k$ model unreliable at this mole fraction. To estimate reaction cooling, suppose that each decomposition absorbs a heat about equal to $E_a$ and that hydrogen has a heat capacity of $\tfrac72k_B$ per molecule. Full conversion without heat from the wall then cools the gas by $10^{-4}E_a/(\tfrac72k_B)\approx0.9$ K, which lowers $k$ by 3 percent. The volume rise is about 0.01 percent if each decomposition adds one molecule.

For these inputs, replacing the diffusive tube by ideal plug flow would change $U$ by 0.015, less than the effect of a 10 K temperature error. Narrowing the residence-time distribution is worthwhile when gas-phase decomposition is wanted, the wall is passive, the loss is first order, the temperature is well controlled and $U$ from (1) lies well above $e^{-k\tau}$. A large $k\sigma$ alone does not show this: the laminar distribution (18) has infinite variance, yet at $k\tau=0.1$ it leaves only 0.6 percent more than plug flow. Where decomposition in the gas is unwanted, for instance because it feeds particle formation, the same inequality reads the other way: under its assumptions, plug flow gives the most decomposition at a given $k$ and $\tau$. The numerical output lists the inputs and the main computed values.

## Table of computed values

```
temperature 900 K, pressure 76 Torr
feed 2.0 slm; radius 2 cm, length 20 cm
prefactor 3.0e+15 1/s, activation energy 2.6 eV
precursor diffusivity 25 cm2/s
heat diffusivity 100 cm2/s
hydrogen viscosity 2.0e-05 Pa s
precursor molar mass 114.8 g/mol
reactor volume 251.3 cm3
flow at reactor conditions 1098.3 cm3/s
mean residence time 0.2288 s
mean gas speed 87.4 cm/s, Reynolds number 4.8
rate constant 8.275 1/s
k tau 1.8936 (no unit)
UNREACTED FRACTIONS (no unit)
plug flow 0.1505
smallest found by linear programming 0.1505
its weight at the mean time 1.0000
largest found, times up to 20 tau: 0.9500
one stirred tank 0.3456
four tanks 0.2122, ten tanks 0.1766
ten tanks, narrow-spread estimate 0.1775
laminar tube without diffusion 0.2358
laminar tube with diffusion 0.1651
its variance / tau^2 0.0563
its narrow-spread estimate 0.1657
20 random networks: 0.2853 to 0.4113
networks, largest balance mismatch 3.0e-11
networks, largest relative mean mismatch 4.2e-12
VOLUME NEEDED / PLUG-FLOW VOLUME, SAME UNREACTED FRACTION
stirred tank 2.980
laminar tube without diffusion 1.355
NEGLECTED EFFECTS
radial diffusion time R^2/D 0.160 s
precursor thermal speed 407 m/s
wall reaction probability 1e-05: unreacted 0.162
wall reaction probability 1e-04: unreacted 0.137
wall reaction probability 1e-03: unreacted 0.042
wall reaction probability 1e+00: unreacted 0.00188
inlet gas at 300 K: unreacted 0.2272
axis within 10 K of wall after 5.9 cm
plug flow 10 K cooler 0.2727, 10 K hotter 0.0648
plug flow, k halved 0.3880, doubled 0.0227
precursor mole fraction 1.0e-04
reaction cooling, full conversion, no wall heat 0.86 K
resulting drop of k 3.2 percent
volume rise, one extra molecule each 0.01 percent
TEMPERATURE SPREAD, RESIDENCE TIME tau/4
uniform 900 K: unreacted 0.6229
equal streams 20 K below and above: unreacted 0.5883
```
